# Carriers pumped per cycle by a single two-state trap

## Problem

An n-channel silicon transistor contains one trap near the interface between the silicon and its oxide. The trap has two states: empty, or filled with one electron. A periodic gate voltage drives the surface through two phases.

- In the electron phase, of duration \(t_1\), the surface is inverted. Source and drain supply electrons, and an empty trap captures one at the constant rate \(1/\tau_n\).
- In the hole phase, of duration \(t_2\), the surface is accumulated. The substrate supplies holes, and a filled trap captures one at the constant rate \(1/\tau_p\), which empties it.

An electron from the channel has then recombined with a hole from the substrate, and one elementary charge \(q\) has passed between the two. Repetition gives a direct current, the charge-pumping current.

Neglect emission from the trap and the time taken by the gate edges. The capture times \(\tau_n\) and \(\tau_p\) are mean waiting times and may differ. The cycle has run long enough for its statistics to repeat.

(a) Find the mean number \(N\) of carriers transferred per cycle when each phase lasts its own capture time, \(t_1=\tau_n\) and \(t_2=\tau_p\).

(b) Find the current for \(\tau_n=1\) µs and \(\tau_p=2\) µs, and its limit when the cycle is made much shorter at a fixed ratio of the phases.

(c) Decide which neglected effects matter for a small transistor.

## First estimate by scaling

The only times in the problem are \(t_1,t_2,\tau_n,\tau_p\). Each rate acts only during its own phase, so the pure number \(N\) depends on

\[
a=\frac{t_1}{\tau_n},\qquad b=\frac{t_2}{\tau_p}.
\]

An empty trap needs, on average, a total time \(\tau_n\) of exposure to electrons. Each cycle supplies \(t_1\), so this costs about \(\tau_n/t_1=1/a\) cycles. Emptying the trap again costs about \(1/b\) cycles. One complete transfer therefore takes about \(1/a+1/b\) cycles, and

\[
N_{\rm est}=\frac{1}{1/a+1/b}=\frac{ab}{a+b}.
\]

For \(a=b=1\) this gives \(N_{\rm est}=1/2\).

The estimate treats exposure time as if all of it could be used. That is reasonable when the phases are short compared with the capture times. It must fail for long phases: at \(a=b=5\) it gives 2.5, although the trap can capture at most one electron per electron phase. The case \(a=b=1\) lies between these regimes, so an exact calculation is needed.

## Exact solution

### Change of occupation in each phase

Let \(f\) be the probability that the trap is filled. In the electron phase only an empty trap can change its state:

\[
\frac{df}{dt}=\frac{1-f}{\tau_n}
\quad\Longrightarrow\quad
\frac{d(1-f)}{dt}=-\frac{1-f}{\tau_n}.
\]

The probability of being empty thus decays exponentially. In the hole phase only a filled trap can change:

\[
\frac{df}{dt}=-\frac{f}{\tau_p}.
\]

Call the occupation \(f_1\) at the end of the electron phase and \(f_2\) at the end of the hole phase. In a repeating cycle the electron phase starts from \(f_2\), so

\[
1-f_1=(1-f_2)e^{-a},\qquad f_2=f_1e^{-b}.
\]

Insert the second relation into the first:

\[
f_1=1-e^{-a}+f_1e^{-(a+b)}
\quad\Longrightarrow\quad
f_1=\frac{1-e^{-a}}{1-e^{-(a+b)}}.
\]

### Number transferred

During the electron phase the occupation changes only by electron capture. The mean number captured is therefore \(f_1-f_2\). The hole phase returns the occupation from \(f_1\) to \(f_2\), so the mean number of captured holes is the same. Hence

\[
N=f_1-f_2=f_1(1-e^{-b})
=\frac{(1-e^{-a})(1-e^{-b})}{1-e^{-(a+b)}}.
\]

For equal arguments \(a=b=x\), the denominator factors as \(1-e^{-2x}=(1-e^{-x})(1+e^{-x})\). One factor cancels:

\[
N=\frac{1-e^{-x}}{1+e^{-x}}
=\frac{e^{x/2}-e^{-x/2}}{e^{x/2}+e^{-x/2}}
=\tanh\frac{x}{2}.
\]

At \(x=1\),

\[
N=\tanh\tfrac12=0.4621 .
\]

This answers (a): about 0.46 carriers per cycle. It is a mean. In any one electron phase the trap captures one electron or none, and 0.46 is the probability that it captures one.

The occupations show how this comes about. They are \(f_1=0.7311\) and \(f_2=0.2689\). The trap is ready for an electron with probability \(1-f_2=0.7311\), and a ready trap captures one within the phase with probability \(1-e^{-1}=0.6321\). The product is 0.4621.

A simulation of 40 000 individual traps with random, exponentially distributed waiting times, averaged over cycles 11 to 15, gives 0.462.

### The role of earlier cycles

Suppose that the trap is known to be empty at the start. In the first cycle it captures an electron with probability 0.6321, and it completes a transfer with probability \(0.6321^2=0.3996\). Neither number is the steady mean. The first leaves out the chance that the trap is still filled from before; the second leaves out transfers whose electron was captured in an earlier cycle.

This memory fades quickly. If \(f_2\) deviates from its steady value by \(\delta\), the relation for \(1-f_1\) gives \(f_1\) a deviation \(\delta e^{-a}\), and the next \(f_2\) deviates by \(\delta e^{-(a+b)}\). For \(a=b=1\) the factor is 0.1353 per cycle. Since it is below one for any positive \(a+b\), every starting occupation leads to the same steady state.

There is a case in which 0.6321 is right. If the hole phase is very long, \(b\to\infty\), the trap is emptied in every cycle and \(N\to1-e^{-a}\). If both phases are long, \(N\to1\); at \(a=b=5\) it is already 0.9866.

## Comparison of the estimate with the exact result

The estimate, 0.5, exceeds the exact value by about 8% of the latter. To see why, write \(A=1-e^{-a}\) and \(B=1-e^{-b}\) for the capture probabilities of a ready trap in one phase. The denominator of \(N\) is

\[
1-(1-A)(1-B)=A+B-AB,
\]

and therefore

\[
\frac1N=\frac{A+B-AB}{AB}=\frac1A+\frac1B-1 .
\]

This counts cycles. An empty trap needs on average \(1/A\) electron phases to be filled, and then \(1/B\) hole phases to be emptied. The successful electron phase and the first of these hole phases belong to the same cycle, which accounts for the \(-1\).

To compare with \(1/N_{\rm est}=1/a+1/b\), use

\[
\frac1A=\frac{1}{1-e^{-a}}
=\frac12\left(1+\frac{1+e^{-a}}{1-e^{-a}}\right)
=\frac12+\frac12\coth\frac a2 ,
\]

and the same for \(B\). The constants cancel the \(-1\):

\[
\frac1N=\frac12\left(\coth\frac a2+\coth\frac b2\right).
\]

For \(y>0\), \(\tanh y<y\), so \(\coth y>1/y\). It follows that \(1/N>1/a+1/b\): the scaling estimate is too high for all positive \(a\) and \(b\). The expansion \(\coth y=1/y+y/3-\dots\) gives the first correction,

\[
\frac1N\simeq\frac1a+\frac1b+\frac{a+b}{12}.
\]

At \(a=b=1\) the right side is \(2+1/6\), and \(N\simeq0.4615\), within about 0.1% of the exact value. The correction comes from unused exposure. Filling the trap takes on average \(1/A\) electron phases, but only \(1/a\) phases' worth of exposure is used before the capture. The unused rest of the successful phase is therefore, on average, \(1/A-1/a\simeq1/2+a/12\) of a phase. It exceeds one half because capture is more likely early in a phase than late. The same holds for holes with \(b\). The two halves cancel the \(-1\) in the cycle count, and the excess \((a+b)/12\) remains.

## Current and short-cycle limit

With period \(T=t_1+t_2\), the magnitude of the mean current is \(I=qN/T\). For part (b), \(t_1=1\) µs and \(t_2=2\) µs, so \(T=3\) µs and the frequency is 333 kHz. One carrier per cycle at this period would give \(q/T=53.41\) fA. The trap gives

\[
I=0.4621\times53.41\ {\rm fA}=24.68\ {\rm fA}.
\]

Now shorten the cycle while holding the fraction \(d=t_1/T\) fixed. Then \(a=dT/\tau_n\) and \(b=(1-d)T/\tau_p\) both become small, and \(N\to ab/(a+b)\). Thus

\[
I\to\frac{q}{T}\,\frac{1}{1/a+1/b}
=\frac{q}{\tau_n/d+\tau_p/(1-d)} .
\]

The period has dropped out. With \(d=1/3\) the denominator is \(3+3=6\) µs, and the limit is 26.70 fA. Raising the frequency from 333 kHz can therefore add only about 8% to the current in this model. For long cycles, by contrast, \(N\to1\) and the current is proportional to frequency. A measured plateau at one \(d\) would give the combination \(\tau_n/d+\tau_p/(1-d)\), and plateaus at two values of \(d\) would separate the two capture times, provided that the edges remain short compared with the phases and the capture rates do not change.

## A small transistor

The following parameters are round, rough values for Si/SiO\(_2\) at 300 K: an oxide of 5 nm, a gate of 100 nm by 100 nm, and a carrier density of \(2\times10^{12}\) cm\(^{-2}\) in a layer 2 nm thick, for electrons and holes alike. The volume density is then \(n=10^{19}\) cm\(^{-3}\). With a carrier speed \(v=10^7\) cm/s and an effective electron cross-section \(\sigma_n=10^{-20}\) cm\(^2\),

\[
\tau_n=\frac{1}{\sigma_n v n}
=\frac{1}{10^{-20}\times10^{7}\times10^{19}}\ {\rm s}=1\ \mu{\rm s}.
\]

The hole cross-section \(5\times10^{-21}\) cm\(^2\) gives \(\tau_p=2\) µs.

Such small cross-sections are taken here to describe a trap inside the oxide, which carriers reach by tunnelling. For a rectangular barrier of 3.1 eV, which neglects the tilt caused by the oxide field, and an oxide mass of 0.42 electron masses, the tunnelling probability falls as \(e^{-\gamma z}\) with \(\gamma=11.69\) nm\(^{-1}\), where \(z\) is the distance from the interface. If a trap at the interface has a cross-section of \(10^{-15}\) cm\(^2\), this one lies at \(z=\ln(10^5)/\gamma=0.98\) nm. This depth assigns the whole reduction to tunnelling. If part of it came from a thermal activation energy of 0.2 eV, a factor \(4\times10^{-4}\) at 300 K, the depth would be only 0.32 nm. The ratio \(\tau_p/\tau_n=2\) is a choice and does not follow from this picture: with a hole barrier of about 4.7 eV, the same oxide mass and the same interface cross-section, the ratio at 0.98 nm would be about 14.

### Effects that are small here

**Emission.** Let the trap also emit electrons to the channel at rate \(e\) while capturing at rate \(c\). Equilibrium with the channel requires \(c(1-f)=ef\), where \(f\) is the Fermi function at the trap energy \(E_t\). With the trap's degeneracy factor set to one,

\[
\frac ec=\frac{1-f}{f}=e^{-(E_F-E_t)/kT}.
\]

The trap is placed 0.56 eV below the lowest electron subband. Filling that subband alone puts the Fermi level \(E_F\) 0.012 eV below its bottom, so \(E_F-E_t=0.548\) eV. With \(kT=0.02585\) eV, the ratio is \(6\times10^{-10}\). At 300 K the lowest subband holds only about half of the electrons; with the higher subbands and the other valleys included, \(E_F\) lies about 0.036 eV below it and the ratio is about \(2\times10^{-9}\), which is still negligible. For holes in a single subband with a mass of 0.5 electron masses, a trap 0.56 eV from that subband would give \(9\times10^{-10}\). Because the gap is 1.12 eV and confinement moves both subbands away from the band edges, the trap is in fact farther from the hole subband, and the ratio is smaller still. Changes of trap energy by 0.1 or 0.2 eV would not make emission important.

**Gate edges.** Let each edge last \(t_e=10\) ns, with the outgoing carrier's capture rate falling linearly to zero in the first half and the other rate rising linearly in the second. Because only the time integral of a rate enters the exponential decay, each phase gains two ramps of duration \(t_e/2\) at half the full rate on average:

\[
a=1+\frac{t_e}{2\tau_n}=1.005,\qquad b=1+\frac{t_e}{2\tau_p}=1.0025 .
\]

\(N\) rises to 0.4636, but the period grows by 20 ns, and the current falls slightly, to 24.59 fA.

**Carriers left in the channel.** Electrons that fail to leave before the holes arrive would add a current of their own. With a mobility \(\mu=200\) cm\(^2\)/Vs, the diffusion constant is \(D=\mu kT/q\). For a gate length \(L=100\) nm, the estimate \(L^2/(4D)\) of their transit time is 0.005 ns, far below the edge time.

**Oxide breakdown and tunnelling to the gate.** Including \(10^{12}\) cm\(^{-2}\) of depletion charge, the oxide field in inversion is 1.39 MV/cm, about 0.14 of a rough breakdown field of 10 MV/cm. The semiclassical tunnelling probability through the whole oxide is \(e^{-55}\). An electron crossing the 2 nm layer back and forth at speed \(v\) strikes the oxide \(2.5\times10^{13}\) times per second. With 200 electrons in the channel, the estimated leakage is the product of this rate, the number of electrons, the tunnelling probability and \(t_1\), about \(6\times10^{-15}\) electrons per electron phase. The assumed depletion charge corresponds to a doping near \(10^{17}\) cm\(^{-3}\) and a depletion width of about 100 nm, as large as the gate length. A gate this short needs heavier doping. At \(10^{18}\) cm\(^{-3}\) the field would be about 2.6 MV/cm and the exponent about 52, which leaves breakdown and leakage unimportant but roughly doubles the barrier-tilt effect discussed below.

### Effects that are not small

At \(a=b=1\) the transfer is sensitive to the capture rates. In the following comparisons the phase durations stay at 1 µs and 2 µs.

- Thermal speed varies as the inverse square root of the effective mass. The mass depends on direction: for the lowest subband on a (100) surface it is 0.19 electron masses along the interface and about 0.92 normal to it. Relative to a mass of 0.26, the speed changes by a factor 1.17 or 0.53. Applied to electron capture alone, this gives \(N=0.49\) or \(N=0.33\). The mass 0.26 serves only as a reference: its thermal speed is about \(2\times10^7\) cm/s, and the \(10^7\) cm/s used above is a round value. For a trap inside the oxide the normal motion is the relevant one, but a classical speed is only a rough measure of it in a quantized layer, and the lowest subband is not the only source. At 300 K nearly half of the electrons occupy the four valleys whose normal mass is 0.19, and these supply the larger part of the electron density at the depth of the trap. The two values of \(N\) therefore indicate a range of sensitivity, not a prediction.
- If both capture rates are thermally activated with a rough energy of 0.2 eV, warming by 10 K multiplies them by 1.28, and \(N\) becomes 0.57.
- If the trap lies 0.05 nm deeper and both rates follow the same tunnelling decay, they fall to 0.557 of their value, and \(N\) becomes 0.27. The common decay is a simplification: holes face a higher barrier than electrons, so for the same oxide mass their rate would fall somewhat more.
- The oxide field tilts the barrier in front of the trap. At 1.39 MV/cm the barrier drops by 0.14 eV over 0.98 nm, or by 0.07 eV on average. The exponent \(\gamma z=11.5\) varies as the square root of the barrier height, so it falls by about 0.13, and the electron capture rate rises by about 14% relative to the flat barrier. Applied to electron capture alone, this gives \(N=0.49\). The barrier is measured here from the band edge. Confinement lifts the electrons about 0.1 eV above that edge, which lowers their barrier and raises the rate by a further 20 to 30%.

### Relation to real devices

The value 0.46 belongs to a matching of phase and capture time, not to silicon traps in general. A trap at the interface with the same energy, and with the cross-section \(10^{-15}\) cm\(^2\) for both carriers, would at the same density and speed have capture times of 10 ps. Microsecond phases would then give \(N\) practically equal to one. A fast trap much closer to a band edge could emit its carrier during the gate edges, which would lower \(N\). The matched condition at these frequencies needs a slow trap, such as the one inside the oxide assumed here. The 5 nm oxide is thick for a 100 nm gate; a thinner one would let more tunnelling current through. An assumption that needs care in a real device is that of known, constant capture rates, since the local carrier density, the temperature and the trap depth all enter them. If both rates are half the assumed values, \(N=0.24\); if both are double, \(N=0.76\). A trap with further internal states can carry additional memory from cycle to cycle if its capture rates depend on the internal state and that state changes slowly. The two-state formula then need not apply.

The numerical output below lists the main values used here.

## Calculated quantities

```
carriers per cycle, a=b=1: 0.4621
same from rate equation: 0.4621
same from random simulation: 0.462
occupation after electron phase: 0.7311
occupation after hole phase: 0.2689
memory factor per cycle: 0.1353
first-cycle electron capture, empty start: 0.6321
first-cycle completed transfer: 0.3996
carriers per cycle, a=b=0.5: 0.2449
carriers per cycle, a=b=2.0: 0.7616
carriers per cycle, a=b=5.0: 0.9866
temperature: 300 K; kT: 0.02585 eV
sheet density: 2.0e+12 cm^-2
depletion density: 1.0e+12 cm^-2
layer, oxide, gate side: 2.0, 5.0, 100.0 nm
volume density: 1.0e+19 cm^-3; speed: 1e+07 cm/s
cross-sections n, p: 1e-20, 5e-21 cm^2
capture times n, p: 1.000, 2.000 us
period: 3.000 us; frequency: 333.3 kHz
pumped current: 24.68 fA
current at one carrier per cycle: 53.41 fA
short-cycle limit, same duty: 26.70 fA
edge time: 10 ns; carriers with edges: 0.4636
current with edges: 24.59 fA
trap depth from either subband: 0.56 eV
Fermi level from subband n, p: -0.0120, -0.0207 eV
emission/capture ratio n, p: 6.2e-10, 8.7e-10
emission probability in one edge, bound: 1.1e-11
speed ratio, masses 0.19 and 0.26: 1.170
carriers per cycle with that ratio: 0.4921
activation energy: 0.2 eV
capture speed-up for +10 K: 1.283
carriers per cycle at +10 K: 0.5661
barrier: 3.1 eV; oxide mass: 0.42 m0
interface cross-section: 1e-15 cm^2
tunnelling decay: 11.69 per nm
trap distance from interface: 0.98 nm
capture-rate factor, 0.05 nm deeper: 0.557
carriers per cycle, 0.05 nm deeper: 0.2717
oxide field: 1.39 MV/cm; drop: 0.70 V
field / rough 10 MV/cm breakdown: 0.14
carriers in channel: 200
gate tunnelling exponent: 55.0
carriers leaked to gate per electron phase: 6.2e-15
trap-gate / trap-channel exchange: 4.1e-16
mobility: 200 cm2/Vs; transit: 0.0048 ns
```
